# The subgap tail of a Lorentzian-broadened square-root absorption edge: test program

```python
"""
Result under test: a square-root edge A*sqrt(E-Eg), convolved with a unit-area
Lorentzian of half-width eta (half-width at half-maximum), has at the energy
Eg-D the value
    A*sqrt((sqrt(D^2+eta^2)-D)/2)  ->  A*eta/(2*sqrt(D))   for D >> eta.
For a finite spectrum this is the singular part of the tail; a background
eta*B is added to it.
Symbols: x = E-Eg energy above the edge, D distance below the edge,
A edge amplitude, R exciton Rydberg. Energies in eV in the GaAs example.
The GaAs parameters are rough typical values, not measured results.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import polygamma


def lorentzian(y, eta):
    return eta / np.pi / (y * y + eta * eta)


def broadened(g, D, eta, lower=0.0, upper=np.inf):
    """Direct convolution integral of g(x) at distance D below the edge."""
    scale = np.sqrt(abs(D) + eta)

    def integrand(t):
        x = (t * scale) ** 2
        return 2 * t * scale**2 * g(x) * lorentzian(x + D, eta)

    return quad(integrand, np.sqrt(lower) / scale, np.sqrt(upper) / scale,
                limit=500, epsabs=0, epsrel=1e-9)[0]


def closed_form(D, eta):
    root = np.hypot(D, eta)
    if D >= 0:
        return eta / np.sqrt(2 * (root + D))
    return np.sqrt((root - D) / 2)


def law(D, eta):
    return eta / (2 * np.sqrt(D))


# --- closed form against quadrature, on both sides of the edge
for D in (-3.0, -0.5, 0.0, 1.0, 5.0, 30.0):
    assert abs(broadened(np.sqrt, D, 1.0) / closed_form(D, 1.0) - 1) < 1e-7

# --- bounds and leading relative deficit eta^2/(8 D^2)
for D in (1.0, 3.0, 20.0):
    ratio = broadened(np.sqrt, D, 1.0) / law(D, 1.0)
    assert 1 - 1 / (8 * D * D) < ratio < 1
deficit_ratio = (1 - ratio) * 8 * D * D
assert abs(deficit_ratio - 1) < 0.01


# --- share of the tail that comes from states with x > W
def share_above(w):  # w = W/D
    return 2 / np.pi * (np.sqrt(w) / (1 + w) + np.arctan(1 / np.sqrt(w)))


for w in (0.3, 1.0, 10.0):
    share = (broadened(np.sqrt, 1.0, 1e-3, lower=w)
             / broadened(np.sqrt, 1.0, 1e-3))
    assert abs(share - share_above(w)) < 1e-5
median_w = brentq(lambda w: share_above(w) - 0.5, 0.1, 100)


# --- finite band: k-mesh sum for a cubic cosine band, hopping = 1
def mesh_tail(D, eta, n_mesh):
    k = (np.arange(n_mesh // 2) + 0.5) * 2 * np.pi / n_mesh
    e = 2 * (1 - np.cos(k))
    energy = e[:, None, None] + e[None, :, None] + e[None, None, :]
    return lorentzian(energy + D, eta).mean()


band_eta, D_near, D_far = 1e-4, 0.01, 0.04
near = mesh_tail(D_near, band_eta, 140)
far = mesh_tail(D_far, band_eta, 140)
assert abs(mesh_tail(D_near, band_eta, 100) / near - 1) < 1e-3
band_amplitude = 1 / (4 * np.pi**2)  # density of states: amplitude*sqrt(x)
singular_step = band_amplitude * (law(D_near, band_eta) - law(D_far, band_eta))
mesh_ratio = (near - far) / singular_step
assert abs(mesh_ratio - 1) < 0.02

# --- GaAs-like example, rough typical values near room temperature
gap, A, eta, D = 1.42, 1.0, 0.01, 0.1
n_refr, m_e, m_h, eps_static = 3.6, 0.067, 0.5, 12.9
urbach_energy, urbach_alpha = 0.0075, 8.0e3
nonparabolicity = 0.6
peak_start, peak_end, peak_height = 2.9, 5.5, 15.0
gap_slope, heating = -0.45e-3, 50.0
hbar_c = const.hbar * const.c / const.e * 100  # eV cm
photon = gap - D


def absorption(eps2):
    return photon * eps2 / (n_refr * hbar_c)


tail_law = A * law(D, eta)
tail_exact = A * broadened(np.sqrt, D, eta)
alpha_law = absorption(tail_law)
alpha_urbach = urbach_alpha * np.exp(-D / urbach_energy)
eta_match = eta * alpha_urbach / alpha_law
assert alpha_law > 100 * alpha_urbach

# --- Gaussian with the same half-width at half-maximum
rate = 2 * D * np.log(2) / eta**2
gauss_integral = quad(lambda t: np.sqrt(t) * np.exp(
    -t - np.log(2) * (t / rate / eta) ** 2), 0, 60, limit=200)[0] / rate**1.5
tail_gauss = (A * np.sqrt(np.log(2) / np.pi) / eta
              * np.exp(-np.log(2) * (D / eta) ** 2) * gauss_integral)
assert tail_gauss < 1e-20 * tail_law


# --- optical factor 1/E^2, taken at each transition energy before broadening
# and normalised to one at the gap
def optical(x):
    return (gap / (gap + x)) ** 2


small_eta = 1e-3 * D
optical_ratio = (1 + np.sqrt(D / gap)) ** -3
optical_direct = broadened(lambda x: np.sqrt(x) * optical(x), D, small_eta)
assert abs(optical_direct / law(D, small_eta) / optical_ratio - 1) < 1e-5
B_direct = quad(lambda u: -2 / np.pi * (2 * gap + u * u) / (gap + u * u) ** 2,
                0, np.inf)[0]  # (1/pi) * integral of (g-sqrt(x))/x^2, x=u^2
B_optical = -3 / (2 * np.sqrt(gap))
assert abs(B_direct / B_optical - 1) < 1e-7
D_tiny = 1e-6
B_from_tail = (broadened(lambda x: np.sqrt(x) * optical(x), D_tiny,
                         1e-4 * D_tiny) / (1e-4 * D_tiny)
               - 1 / (2 * np.sqrt(D_tiny)))
assert abs(B_from_tail / B_optical - 1) < 0.01

# --- electron-hole attraction: Coulomb continuum plus bound states
rydberg = const.value("Rydberg constant times hc in eV")
R = rydberg * m_e * m_h / (m_e + m_h) / eps_static**2
levels = np.arange(1, 3001)
bound_weight = 4 * np.pi * R**1.5 / levels**3
bound_depth = R / levels**2


def coulomb(x):
    q = 2 * np.pi * np.sqrt(R / x)
    return q / -np.expm1(-q)


s = np.sqrt(R / D)
exciton_ratio = 1 + 2 * s + 2 * s * s * polygamma(1, 1 - s)
exciton_direct = (broadened(lambda x: np.sqrt(x) * coulomb(x), D, small_eta)
                  + np.sum(bound_weight * lorentzian(D - bound_depth,
                                                     small_eta)))
assert abs(exciton_direct / law(D, small_eta) / exciton_ratio - 1) < 1e-4


# --- size of the other neglected effects, for the example's own eta and D;
# the negative-frequency share also assumes 1/E^2 is applied before broadening
def nonparabolic(x):
    return np.sqrt(1 + nonparabolicity * x) * (1 + 2 * nonparabolicity * x)


mirror = 2 * gap - D  # distance to the negative-frequency partner
window = peak_start - gap


def odd_tail(g, lower, upper):
    return (broadened(g, D, eta, lower, upper)
            - broadened(g, mirror, eta, lower, upper))


window_plain = broadened(lambda x: np.sqrt(x) * optical(x), D, eta, 0, window)
window_nonpar = broadened(lambda x: np.sqrt(x) * optical(x) * nonparabolic(x),
                          D, eta, 0, window)
mirror_share = (broadened(lambda x: np.sqrt(x) * optical(x), mirror, eta)
                / broadened(lambda x: np.sqrt(x) * optical(x), D, eta))
peaks = odd_tail(lambda x: peak_height, window, peak_end - gap)
bound_part = np.sum(bound_weight * optical(-bound_depth)
                    * (lorentzian(D - bound_depth, eta)
                       - lorentzian(mirror - bound_depth, eta)))
edge_part = A * (bound_part + odd_tail(
    lambda x: np.sqrt(x) * optical(x) * nonparabolic(x) * coulomb(x),
    0, window))
composite = edge_part + peaks
D_hot = D + gap_slope * heating
D_equal = (A * eta / (2 * peaks)) ** 2

print("GaAs, rough typical inputs; eps2 = imaginary dielectric function")
print(f"gap Eg = {gap:.2f} eV, edge amplitude A = {A:.1f} eV^-1/2")
print(f"half-width eta = {eta:.3f} eV, distance D = {D:.3f} eV")
print(f"photon energy = {photon:.2f} eV, refractive index = {n_refr:.1f}")
print(f"Urbach energy = {urbach_energy:.4f} eV")
print(f"Urbach absorption at edge = {urbach_alpha:.0f} cm^-1")
print(f"masses m_e, m_h = {m_e:.3f}, {m_h:.2f} electron masses")
print(f"static dielectric constant = {eps_static:.1f}")
print(f"nonparabolicity = {nonparabolicity:.1f} eV^-1")
print(f"upper peaks: eps2 = {peak_height:.0f}, from {peak_start:.1f} "
      f"to {peak_end:.1f} eV")
print(f"gap slope = {gap_slope:.2e} eV/K, heating = {heating:.0f} K")
print("Pure square-root edge: D (eV), eps2 by quadrature, law, ratio")
for multiple in (1, 2, 5, 10, 30):
    d = multiple * eta
    direct = A * broadened(np.sqrt, d, eta)
    simple = A * law(d, eta)
    print(f"  {d:.2f}  {direct:.6f}  {simple:.6f}  {direct / simple:.6f}")
print(f"eps2 tail at D, law = {tail_law:.6f}")
print(f"eps2 tail at D, quadrature = {tail_exact:.6f}")
print(f"relative deficit at D = {1 - tail_exact / tail_law:.3e}")
print(f"predicted eta^2/(8D^2) = {eta**2 / (8 * D**2):.3e}")
print(f"unbroadened eps2 at D above edge = {A * np.sqrt(D):.4f}")
print(f"tail / that edge value = {tail_law / (A * np.sqrt(D)):.4f}")
print(f"absorption from the law = {alpha_law:.1f} cm^-1")
print(f"Urbach absorption at D = {alpha_urbach:.4f} cm^-1")
print(f"law / Urbach = {alpha_law / alpha_urbach:.2e}")
print(f"eta for law = Urbach at D: {eta_match:.2e} eV")
print(f"Gaussian eps2 tail, same half-width = {tail_gauss:.2e}")
print(f"share of tail from x > D = {share_above(1.0):.4f}")
print(f"half of tail from x > {median_w:.3f} D = {median_w * D:.3f} eV")
print(f"cosine band, singular part: mesh / law = {mesh_ratio:.4f}")
print("Neglected effects, as factors on the law unless labelled")
print(f"1/E^2 optical factor, before broadening: {optical_ratio:.4f}")
print(f"its background B = {B_optical:.4f} eV^-1 (A = 1 eV^-1/2)")
print(f"exciton Rydberg R = {R:.5f} eV, s = {s:.4f}")
print(f"excitons: {exciton_ratio:.4f}")
print(f"nonparabolic / parabolic, x < {window:.2f} eV: "
      f"{window_nonpar / window_plain:.4f}")
print(f"negative-frequency part / edge tail = {mirror_share:.4f}")
print(f"upper peaks: eps2 = {peaks:.6f}, / law = {peaks / tail_law:.4f}")
print(f"law = upper peaks (held constant) at D = {D_equal:.3f} eV")
print(f"heating: D = {D_hot:.4f} eV, factor {np.sqrt(D / D_hot):.4f}")
print(f"composite: edge part eps2 = {edge_part:.6f}")
print(f"composite: total eps2 = {composite:.6f}")
print(f"composite / law = {composite / tail_law:.4f}")
print(f"composite absorption = {absorption(composite):.1f} cm^-1")
print("ALL CHECKS PASSED")
```

Output:

```
GaAs, rough typical inputs; eps2 = imaginary dielectric function
gap Eg = 1.42 eV, edge amplitude A = 1.0 eV^-1/2
half-width eta = 0.010 eV, distance D = 0.100 eV
photon energy = 1.32 eV, refractive index = 3.6
Urbach energy = 0.0075 eV
Urbach absorption at edge = 8000 cm^-1
masses m_e, m_h = 0.067, 0.50 electron masses
static dielectric constant = 12.9
nonparabolicity = 0.6 eV^-1
upper peaks: eps2 = 15, from 2.9 to 5.5 eV
gap slope = -4.50e-04 eV/K, heating = 50 K
Pure square-root edge: D (eV), eps2 by quadrature, law, ratio
  0.01  0.045509  0.050000  0.910180
  0.02  0.034356  0.035355  0.971737
  0.05  0.022251  0.022361  0.995085
  0.10  0.015792  0.015811  0.998755
  0.30  0.009127  0.009129  0.999861
eps2 tail at D, law = 0.015811
eps2 tail at D, quadrature = 0.015792
relative deficit at D = 1.245e-03
predicted eta^2/(8D^2) = 1.250e-03
unbroadened eps2 at D above edge = 0.3162
tail / that edge value = 0.0500
absorption from the law = 293.8 cm^-1
Urbach absorption at D = 0.0130 cm^-1
law / Urbach = 2.27e+04
eta for law = Urbach at D: 4.41e-07 eV
Gaussian eps2 tail, same half-width = 6.28e-34
share of tail from x > D = 0.8183
half of tail from x > 5.128 D = 0.513 eV
cosine band, singular part: mesh / law = 1.0076
Neglected effects, as factors on the law unless labelled
1/E^2 optical factor, before broadening: 0.4936
its background B = -1.2588 eV^-1 (A = 1 eV^-1/2)
exciton Rydberg R = 0.00483 eV, s = 0.2198
excitons: 1.6705
nonparabolic / parabolic, x < 1.48 eV: 1.4382
negative-frequency part / edge tail = 0.0284
upper peaks: eps2 = 0.014483, / law = 0.9160
law = upper peaks (held constant) at D = 0.119 eV
heating: D = 0.0775 eV, factor 1.1359
composite: edge part eps2 = 0.020445
composite: total eps2 = 0.034928
composite / law = 2.2091
composite absorption = 649.0 cm^-1
ALL CHECKS PASSED
```
